# Mixing entropy per atom or per cation in III-V alloys?

## Question

I am estimating whether indium gallium nitride, In(x)Ga(1-x)N, separates into two phases at its growth temperature. My mixing enthalpy is \(\Omega x(1-x)\) per formula unit, with \(\Omega=0.26\) eV. A formula unit contains two atoms, and I took the ideal entropy of mixing to be

\[
k_B s(x),\qquad s(x)=-x\ln x-(1-x)\ln(1-x),
\]

per atom. I therefore used \(2k_Bs(x)\) per formula unit and found a critical temperature of 754 K. I grow at about 1000 K, so a film with \(x=0.25\) should be fully miscible. A colleague uses the same \(\Omega\) and says that the film lies inside a miscibility gap. Which of us has counted wrongly, and does the answer tell me what my film will do?

## Answer

The entropy count is wrong. Indium and gallium exchange places on the cation sublattice, while every anion site holds nitrogen. The nitrogen atoms belong to the formula unit, but they add no choice of arrangement. The ideal entropy is \(k_Bs\) per formula unit, or \(k_Bs/2\) per atom.

I assume a full nitrogen sublattice, random mixing, a constant \(\Omega\) and separated phases that are free of strain. The last assumption matters greatly for a film, as shown below. The algebra holds in atomic units, with energies in hartree and \(k_B=3.1668\times10^{-6}\) hartree/K. The numbers use eV, with \(k_B=8.6173\times10^{-5}\) eV/K.

### Counting the arrangements

Take \(N\) formula units, hence \(N\) cation sites and \(N\) anion sites. Placing \(Nx\) indium atoms on the cation sites can be done in

\[
W=\frac{N!}{(Nx)!\,[N(1-x)]!}\times 1
\]

ways. The factor 1 is the number of ways to put nitrogen on every anion site. For large \(N\), Stirling's formula \(\ln n!\simeq n\ln n-n\) gives

\[
\begin{aligned}
\ln W&\simeq N\ln N-N-Nx\ln(Nx)+Nx\\
&\quad-N(1-x)\ln[N(1-x)]+N(1-x).
\end{aligned}
\]

The linear terms cancel, because \(-N+Nx+N(1-x)=0\). The terms in \(\ln N\) cancel for the same reason. What remains is

\[
\frac{\ln W}{N}=-x\ln x-(1-x)\ln(1-x)=s(x).
\]

Since \(N\) counts formula units, the entropy \(k_B\ln W\) is \(k_Bs\) per formula unit. At \(x=0.25\), \(s=0.562\).

Your value would be right for a different crystal. In a diamond-structure alloy such as silicon-germanium, both sites of the two-atom cell can hold either element. There are then \(2N\) mixing sites, and the same count gives \(2k_Bs\) per two-atom cell. The expression "\(k_B\) per atom" is safe when all sites mix the same two elements in the same proportions.

### What the enthalpy is counted per

A simple pair model gives the form \(\Omega x(1-x)\) and shows what it is counted per. It is not the full microscopic cause in InGaN, where much of \(\Omega\) comes from bonds strained by the size difference between indium and gallium. Let each cation have \(z\) nearest cation neighbours, and let each unlike pair cost an energy \(w\) relative to the average of the two like pairs. There are \(z/2\) pairs per cation, since each pair is shared by two cations. In a random alloy a pair is In-Ga with probability \(x(1-x)\) and Ga-In with the same probability. The mixing enthalpy per cation is therefore

\[
h=\frac z2\,2x(1-x)\,w=zw\,x(1-x),\qquad \Omega=zw.
\]

The cations of wurtzite form a hexagonal close-packed lattice with \(z=12\), so \(w=0.26/12=0.0217\) eV.

In a small supercell of \(n\) cations at fixed composition, choosing the first atom slightly changes the odds for the second. The probability of an unlike pair is

\[
2\,\frac{nx}{n}\,\frac{n(1-x)}{n-1}=2x(1-x)\frac{n}{n-1}.
\]

For \(n=96\) and \(x=0.25\) the expected enthalpy is \(0.04875\times96/95=0.04926\) eV per cation. The average over 4000 random arrangements of such a cell was 0.04928 eV.

In a first-principles calculation, \(h\) is the supercell energy minus the energies of the matching amounts of InN and GaN, divided by the number of cations. At \(x=1/2\), \(h=\Omega/4=0.0650\) eV per cation. Dividing by all atoms gives 0.0325 eV, and then \(\Omega\) is eight times that number. Here \(\Omega\) is a model input, not a computed property of InGaN.

### The critical temperature

Write the free energy of mixing per formula unit with an adjustable count \(q\):

\[
G(x)=\Omega x(1-x)-qk_BTs(x).
\]

The correct count is \(q=1\); yours is \(q=2\). From \(s'=-\ln x+\ln(1-x)\),

\[
G'=\Omega(1-2x)+qk_BT\ln\frac{x}{1-x}.
\]

The derivative of the logarithm is \(1/x+1/(1-x)=1/[x(1-x)]\), so

\[
G''=-2\Omega+\frac{qk_BT}{x(1-x)}.
\]

The uniform alloy is stable against small composition changes when \(G''>0\). The product \(x(1-x)\) is largest at \(x=1/2\), where it equals \(1/4\). The positive term is smallest there, so on cooling \(G''\) first reaches zero at \(x=1/2\):

\[
-2\Omega+4qk_BT_c=0
\quad\Longrightarrow\quad
T_c=\frac{\Omega}{2qk_B}.
\]

For your \(\Omega\),

\[
T_c^{(q=1)}=\frac{0.26}{2\times8.6173\times10^{-5}}=1509\ \text{K},
\qquad
T_c^{(q=2)}=754\ \text{K}.
\]

The correct value corresponds to \(k_BT_c=0.130\) eV. Your growth temperature lies between the two results. At \(x=0.25\) the factor of two then reverses the prediction, as shown below; a sufficiently dilute alloy would be miscible with either count.

"Per atom" is not itself the fault. The enthalpy and the entropy must refer to the same amount of material:

| Enthalpy coefficient | Entropy coefficient | \(T_c\) |
|---|---|---|
| \(\Omega\) | \(k_B\) | 1509 K |
| \(\Omega/2\) | \(k_B/2\) | 1509 K |
| \(\Omega\) | \(2k_B\) | 754 K |
| \(\Omega\) | \(k_B/2\) | 3017 K |

The second row is a consistent calculation per atom. The last row combines a correct entropy per atom with an enthalpy per formula unit, and it doubles \(T_c\).

### The same result without Stirling's formula

Let a finite crystal have \(N\) formula units and \(M\) mixing sites, with \(M\) even. Its enthalpy is \(N\Omega x(1-x)\), where \(x=m/M\). If it can exchange the two species with a reservoir, the weight of a composition is, apart from a factor that is exponential in \(m\),

\[
P(m)\propto\binom Mm
\exp\!\left[-\frac{N\Omega x(1-x)}{k_BT}\right].
\]

Such a factor adds a straight line to \(\ln P\) and does not affect its curvature. Moving one step from \(m=M/2\) in either direction changes the logarithm of the binomial coefficient by

\[
\ln\frac{M/2}{M/2+1}=-\ln\left(1+\frac2M\right).
\]

The same step lowers \(x(1-x)\) by \(1/M^2\), which raises the exponent by \(N\Omega/(M^2k_BT)\). The central composition changes from a maximum to a minimum of the weight when the two changes cancel:

\[
k_BT=\frac{N\Omega}{M^2\ln(1+2/M)}
\longrightarrow\frac{N\Omega}{2M}
\qquad(M\to\infty).
\]

With \(M=N\) this gives \(\Omega/2\); with \(M=2N\) it gives \(\Omega/4\). For \(N=2000\) the finite-crystal temperatures are 1509.3 K and 754.5 K, close to the limits 1508.6 K and 754.3 K. The factor of two is therefore the number of mixing sites per formula unit.

### Your film at 1000 K

At 1000 K, \(k_BT=0.08617\) eV. For \(x=0.25\) the correct count gives

\[
\begin{aligned}
h&=0.26\times0.25\times0.75=0.04875\ \text{eV},\\
k_BTs&=0.08617\times0.56234=0.04846\ \text{eV},\\
G&=0.04875-0.04846=0.00029\ \text{eV}
\end{aligned}
\]

per cation. Counting the entropy twice gives \(G=-0.04817\) eV instead. The sign of \(G\) does not decide stability, however. It compares the alloy with pure InN and pure GaN, whereas the alloy may also separate into two mixed phases.

The compositions of those phases, the binodal, follow from a common tangent to \(G(x)\). Because \(G(x)=G(1-x)\), the two minima have equal height and their common tangent is horizontal. Setting \(G'=0\) with \(q=1\) gives

\[
\Omega(1-2x)+k_BT\ln\frac{x}{1-x}=0.
\]

The root \(x=1/2\) is the central maximum below \(T_c\). The other two roots at 1000 K are \(x=0.069\) and \(x=0.931\).

The spinodal is the boundary at which \(G''=0\), so that \(x(1-x)=k_BT/(2\Omega)\). Using \((1-2x)^2=1-4x(1-x)\),

\[
x=\frac12\left[1\pm\sqrt{1-\frac{2k_BT}{\Omega}}\right].
\]

This gives 0.210 and 0.790. Your composition lies between them, so in this strain-free model the uniform alloy is unstable even to small composition changes. Between 0.069 and 0.210 it would be metastable: small changes raise \(G\), but complete separation lowers it.

At the binodal \(G=-0.00493\) eV, so separation lowers the free energy of your alloy by

\[
0.00029-(-0.00493)=0.00522\ \text{eV per cation}.
\]

Conservation of indium fixes the share of cations in the indium-rich phase at \((0.25-0.069)/(0.931-0.069)=0.21\).

With \(q=2\) there is no gap at 1000 K. More generally, \(q\) and \(T\) enter \(G\) as the product \(qT\). Your phase diagram at temperature \(T\) is therefore the correct diagram at \(2T\), and the error shifts the solubility limits as well as \(T_c\).

The low-temperature limit shows how large that shift can be. For \(x\ll1\), \(1-2x\) and \(1-x\) are both close to 1, and the binodal equation becomes

\[
\Omega+qk_BT\ln x\simeq0
\quad\Longrightarrow\quad
x\simeq e^{-\Omega/(qk_BT)}.
\]

Changing \(q\) from 1 to 2 replaces the solubility by its square root. At 300 K the correct binodal is \(x=4.3\times10^{-5}\); its square root is about 0.007. These are equilibrium values. Whether atoms move fast enough at 300 K to reach them is a separate question.

### Corrections within the bulk alloy

**Short-range order.** Random mixing ignores the preference for like neighbours when \(w>0\). The pair, or Bethe, approximation includes it but neglects closed loops of neighbours. Label the cations by \(\sigma=\pm1\), so that a pair has energy \(-J\sigma\sigma'\) with \(J=w/2\). Suppose a neighbour \(\sigma'\) feels a small field \(f\) from its other \(z-1\) neighbours. With \(\beta=1/(k_BT)\), summing over its two states gives

\[
\sum_{\sigma'=\pm1}e^{\beta(J\sigma\sigma'+f\sigma')}
=2\cosh(\beta J\sigma+\beta f)
\propto1+\beta f\sigma\tanh(\beta J)
\]

to first order in \(f\). The neighbour thus passes on a field \(f\tanh(\beta J)\). A field sustained by \(z-1\) such neighbours requires \(f=(z-1)f\tanh(\beta J)\), so the critical condition is \(\tanh(\beta J)=1/(z-1)\). Inverting it,

\[
\frac{w}{2k_BT_c}=\frac12\ln\frac{1+1/(z-1)}{1-1/(z-1)}
=\frac12\ln\frac{z}{z-2},
\]

and, with \(w=\Omega/z\),

\[
k_BT_c=\frac{\Omega}{z\ln[z/(z-2)]}.
\]

For large \(z\) the logarithm tends to \(2/z\), and the random-mixing result \(\Omega/2\) returns. For \(z=12\), \(T_c=1379\) K. This is an estimate for nearest-neighbour interactions, not an exact lattice result. It overestimates the transition temperature of that lattice model by roughly a tenth.

**Vibrations.** Suppose mixing adds a vibrational entropy \(\sigma_vx(1-x)\) per formula unit. Then \(\Omega\) is replaced by \(\Omega-\sigma_vT\), and \(2k_BT_c=\Omega-\sigma_vT_c\) gives

\[
T_c=\frac{\Omega}{2k_B+\sigma_v}.
\]

An assumed \(\sigma_v=0.3k_B\) gives 1312 K. Together with short-range order it gives 1213 K in the pair approximation, still above your growth temperature, if the vibrational entropy is assigned to each unlike pair, so that \(w=(\Omega-\sigma_vT)/z\). In the same approximation, the indium-poor binodal and spinodal at 1000 K lie at \(x=0.129\) and \(x=0.259\), so your composition would remain inside the gap but would be metastable rather than unstable. Adding \(\sigma_vx(1-x)\) directly to the pair free energy instead gives 1182 K, \(x=0.138\) and \(x=0.266\), with the same conclusion. With the vibrational term alone, your count would give \(\Omega/(4k_B+\sigma_v)\), which is not precisely half. The factor of one half belongs to a temperature-independent \(\Omega\).

**Composition dependence.** Replace \(\Omega\) by \(\Omega[1+a(1-2x)]\). Since \(x(1-x)(1-2x)=x-3x^2+2x^3\) has second derivative \(-6(1-2x)\), the spinodal becomes

\[
k_BT=2\Omega x(1-x)[1+3a(1-2x)].
\]

For an assumed \(a=0.10\), its maximum is 1541 K at \(x=0.43\). Reversing the sign of \(a\) mirrors the critical composition to 0.57 and leaves \(T_c\) unchanged, but it matters for your film. At \(x=0.25\) the spinodal formula gives 1301 K for \(a=0.10\) and 962 K for \(a=-0.10\). At 1000 K the uniform alloy is therefore unstable in the first case and metastable in the second.

### Why a coherent film can behave differently

InN has a larger lattice parameter than GaN. If indium-rich and indium-poor layers share one in-plane lattice, separation costs elastic energy that the bulk model omits.

Consider layers stacked along the hexagonal \(c\) axis. For equal in-plane strains \(e\) and strain \(e_3\) along \(c\), the elastic energy density is

\[
u=(C_{11}+C_{12})e^2+2C_{13}ee_3+\tfrac12C_{33}e_3^2.
\]

The layers are free to relax along \(c\), so \(\partial u/\partial e_3=0\) and \(e_3=-2C_{13}e/C_{33}\). Substitution gives

\[
u=Me^2,\qquad
M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}.
\]

Let \(\eta\) be the relative change of in-plane lattice parameter from GaN to InN. I assume that this parameter varies linearly with composition, and that the stiffnesses and the volume per cation are constant. If the shared lattice has strain \(e_0\) relative to an alloy of mean composition \(\bar x\), a layer of composition \(x\) has \(e=e_0-\eta(x-\bar x)\). The term linear in \(x-\bar x\) averages to zero, so the mean of \(e^2\) is \(e_0^2+\eta^2\langle(x-\bar x)^2\rangle\), which is smallest at \(e_0=0\). With volume \(V\) per cation, the added energy per cation is

\[
B(x-\bar x)^2,\qquad B=VM\eta^2.
\]

This adds \(2B\) to \(G''\). At \(x=1/2\) the critical condition is \(-2\Omega+2B+4k_BT=0\), so

\[
k_BT_c^{\text{coh}}=\frac{\Omega-B}{2}
\]

if \(B<\Omega\). If \(B>\Omega\), \(G''\) is positive at every temperature and this coherent instability is absent. A substrate that fixes the in-plane lattice replaces \(\bar x\) by the composition matched to it; the curvature \(2B\) is the same as long as the stiffnesses and the volume are constant.

I use rough stiffnesses \(C_{11}=C_{33}=1.9\), \(C_{12}=0.8\) and \(C_{13}=0.6\) eV/Å\(^3\), with \(V=27\) Å\(^3\) and \(\eta=0.10\). Then

\[
\begin{aligned}
M&=1.9+0.8-\frac{2(0.6)^2}{1.9}=2.32\ \text{eV/Å}^3,\\
B&=27\times2.32\times(0.10)^2=0.63\ \text{eV}.
\end{aligned}
\]

This exceeds \(\Omega=0.26\) eV, so the coherent spinodal disappears for layers stacked along \(c\). The outcome depends strongly on mismatch, because \(B\propto\eta^2\). Halving \(\eta\) with the other inputs fixed would restore a critical temperature of about 600 K for layers stacked along \(c\). Layers stacked along an elastically softer direction could separate at a higher temperature.

### What this says about a real layer

The inputs are rough values in the regime of InGaN: growth near 1000 K and an indium fraction of 0.25 are reasonable for a light-emitting layer. A thin quantum well grown coherently on GaN breaks the strain-free assumption. With constant stiffness and volume, that changes the result from a critical temperature of 1509 K to no spinodal for layers stacked along \(c\). Real InN is much softer than GaN (\(M\) about 260 GPa against 450–480 GPa), and for a film clamped to GaN this matters. Interpolating stiffnesses and lattice parameters linearly, still within linear elasticity, the elastic curvature is about 1.2 eV at \(x=0.25\) but near zero at \(x=0.8\). A spinodal then survives for \(x\) above about 0.6 and peaks at roughly 940–1190 K near \(x=0.8\), depending on the GaN constants, while \(x=0.25\) stays stable against small changes along \(c\). Dislocations that relax the film as a whole against its substrate leave the curvature \(2B\) unchanged for constant stiffness; with interpolated constants they raise it, to about 1.5 eV at \(x=0.25\). The protection is weakened if dislocations also relieve the misfit between indium-rich and indium-poor regions, or if nearby free surfaces let those regions relax. The elastic estimate does not treat composition changes in other directions, or growth at the surface, where atoms are more mobile and strain can relax differently.

Your colleague is therefore right about the strain-free bulk alloy with random mixing and this constant \(\Omega\): at 1000 K and \(x=0.25\) it lies inside the miscibility gap. The corrections above can move the edge of the gap closer to your composition. That does not establish that your coherent film will decompose. Strain may keep it uniform, but this is a separate energy term, and counting the configurational entropy twice does not represent it. The numerical output below lists most of these values, many at higher precision.

## Computed values

```
Boltzmann constant: 8.617333e-05 eV/K
Boltzmann constant: 3.166812e-06 hartree/K
Input Omega per formula unit: 0.260 eV
Mixing enthalpy at x=0.5 per cation: 0.0650 eV
Mixing enthalpy at x=0.5 per atom: 0.0325 eV
Growth temperature: 1000 K
kB T at growth: 0.08617 eV
Film indium fraction: 0.25
s(film), dimensionless: 0.56234
Counted entropy, cations mix: 0.56233 kB/cell
Counted entropy, both sites mix: 1.12466 kB/cell
Cation neighbours z: 12
Unlike-neighbour cost w: 0.02167 eV
Sampled film enthalpy, 96 cations: 0.04928 eV/cation
Expected for that finite cell: 0.04926 eV/cation
Tc correct: 1508.6 K
kB Tc correct: 0.1300 eV
Tc mistaken, kB per atom: 754.3 K
Ratio mistaken/correct: 0.5000
Tc consistent per atom: 1508.6 K
Tc Omega per formula, kB/2: 3017.2 K
Tc finite, 2000 cells, cations mix: 1509.3 K
Tc finite, 2000 cells, both mix: 754.5 K
Film enthalpy: 0.04875 eV/cation
Film T*S correct: 0.04846 eV/cation
Film G correct: 0.00029 eV/cation
Film G mistaken: -0.04817 eV/cation
Binodal at growth: x = 0.0691 and 0.9309
Spinodal at growth: x = 0.2097 and 0.7903
Hull gap, correct: 0.0693 to 0.9307
Hull widest step, mistaken: 0.00025
G at binodal, growth: -0.00493 eV/cation
Separation energy of film: 0.00522 eV/cation
Binodal at 300 K: x = 4.291e-05
Tc with pair short-range order: 1379.1 K
Assumed vibrational sigma: 0.30 kB
Tc with vibrational entropy: 1311.8 K
Tc with both corrections: 1212.8 K
Assumed relative slope of Omega: 0.10
Tc with sloped Omega: 1541.1 K
Critical x with sloped Omega: 0.429
Rough C11, C12: 1.9, 0.8 eV/angstrom^3
Rough C13, C33: 0.6, 1.9 eV/angstrom^3
Biaxial modulus M: 2.321 eV/angstrom^3
Rough volume per cation: 27 angstrom^3
Rough lattice mismatch: 0.10
Coherency parameter B: 0.6267 eV/cation
Lowest coherent curvature at 1 K: 0.7337 eV
Coherent Tc if mismatch is halved: 599.5 K
```
